Arrhenius acceleration factor and its extrapolation error for an Al-Cu line

PROBLEM

Al-Cu interconnect lines are stressed at 200 °C, and their electromigration lifetime is to be projected to a use temperature of 85 °C. The current density j is the same at both temperatures. The temperatures are those of the metal itself. The median lifetime found at 200 °C is ts = 400 h, and the design target is a median of 10 years at 85 °C.

The lines are described by a model with these premises.

1. One thermally activated step limits the transport of atoms. Its diffusion coefficient is D = D0 exp(−Ea/kT), with D0 and Ea independent of temperature.
2. The activation energy is assumed to be Ea = 0.7 eV, with an assumed standard error δEa = 0.05 eV.
3. The resistivity is proportional to absolute temperature, ρ = bT, and the effective charge number has a temperature-independent magnitude Z.
4. Atoms drift in linear response to the force of the current. Mechanical back stress is zero, and no atoms are resupplied at the upstream end of the line.
5. A line fails when the void at that end reaches a critical length Lc, which does not depend on temperature. The void grows from time zero.
6. Lines differ in Lc and D0 but share the same Ea. At a given temperature ln t is normally distributed over the lines.

Find:

(a) the acceleration factor AF = tu/ts, where tu is the median lifetime in use, and its value;
(b) the projected median lifetime, and the smallest activation energy that meets the target;
(c) the error of AF and of the projected lifetime caused by δEa;
(d) the condition under which the rate doubles for a rise of 10 K, and the result of applying that rule over the whole range from use to stress;
(e) the standard error of ln tu if Ea was itself obtained from two ovens, at 200 °C and 250 °C, with equal numbers of lines;
(f) the lower confidence bound on tu at confidence level 0.9, and the increase in the number of lines that would bring this bound up to the target.

Conventions and constants: T is absolute temperature, with 0 °C = 273.15 K; k = 8.61733 × 10⁻⁵ eV/K; ln is the natural logarithm; one year is 8766 h. The subscripts u, s and 2 denote use, the 200 °C oven and the 250 °C oven.

SOLUTION

(a) Acceleration factor

The force of the current on an atom has magnitude F = Zeρj, where e is the elementary charge. In linear response the Nernst–Einstein relation gives the drift velocity

v = DF/(kT) = [D0 Zeρj/(kT)] exp(−Ea/kT).

Inserting ρ = bT cancels the temperature in the prefactor:

v = B exp(−Ea/kT), B = D0 Zebj/k.   (1)

The units confirm the form. The product eρj is a charge times an electric field, which is a force in N, so Zebj has the unit N/K. Dividing by k in J/K leaves 1/m, and multiplying by D0 in m²/s gives B in m/s.

Without resupply, the edge of the void recedes at the velocity v. Failure occurs when vt = Lc, so

t = (Lc/B) exp(Ea/kT).   (2)

Now take the same line at the two temperatures. Its Lc and B cancel in the ratio of lifetimes:

AF = tu/ts = exp[(Ea/k)(1/Tu − 1/Ts)].   (3)

Since all lines share Ea, every lifetime in the population is multiplied by the same factor. The median is therefore multiplied by it too, and the scatter of ln t is the same at both temperatures.

It helps to define y = 1/(kT) and the lever

X = yu − ys = (1/k)(1/Tu − 1/Ts) = (Ts − Tu)/(k Tu Ts),   (4)

so that ln AF = Ea X. The absolute temperatures are

Tu = 85 + 273.15 = 358.15 K,
Ts = 200 + 273.15 = 473.15 K.

The lever follows as

X = (115 K) / [(8.61733 × 10⁻⁵ eV/K)(358.15 K)(473.15 K)] = 7.875 eV⁻¹.

Hence

ln AF = (0.7 eV)(7.875 eV⁻¹) = 5.513,
AF = 248.

Premise 3 enters this result through the prefactor. If the resistivity were instead independent of temperature, equation (1) would keep a factor 1/T and the lifetime would gain a factor T. The acceleration factor would then be multiplied by Tu/Ts = 0.757. The same change would result from lowering Ea in equation (3) by ln(Ts/Tu)/X = 0.0354 eV, which is smaller than the assumed δEa.

(b) Projected lifetime and required activation energy

The projected median is

tu = AF · ts = 248 × 400 h = 9.91 × 10⁴ h = 11.3 years.

This exceeds the target of 10 years. To find the smallest Ea that would do so, set ts exp(Ea X) equal to the target lifetime t* and solve:

Emin = ln(t*/ts)/X.   (5)

With t* = 10 years = 87660 h,

Emin = ln(87660 h / 400 h) / (7.875 eV⁻¹) = 0.684 eV.

The margin in activation energy is Ea − Emin = 0.0156 eV. It is smaller than the standard error δEa, so a decrease of Ea by one standard error turns a pass into a failure. Part (c) gives the corresponding lifetimes.

(c) Error caused by the activation energy

At fixed temperatures ln AF is linear in Ea. Differentiation of equation (3) gives

d ln AF = (dEa/k)(1/Tu − 1/Ts) = X dEa.   (6)

Because of the linearity, the same relation holds for a finite change. Replacing Ea by Ea ± δEa multiplies AF by exp(±X δEa). Here

X δEa = (7.875 eV⁻¹)(0.05 eV) = 0.394,
exp(X δEa) = 1.48.

One standard error in Ea thus multiplies or divides the acceleration factor by 1.48. With ts held fixed, the projections are:

Ea = 0.650 eV: AF = 167, tu = 7.63 years
Ea = 0.7 eV: AF = 248, tu = 11.3 years
Ea = 0.750 eV: AF = 367, tu = 16.8 years

The interval is symmetric in ln tu and asymmetric in tu. Its lower end lies below the target.

Dividing equation (6) by ln AF = Ea X gives another useful form:

δ(ln AF)/ln AF = δEa/Ea.   (7)

The relative error of the logarithm equals the relative error of the activation energy, here 0.0714. The error of AF itself is found by exponentiating the absolute error of the logarithm, which grows in proportion to the lever X.

(d) The doubling rule

Let ΔT = 10 K. From equation (1), the ratio of the rates at T + ΔT and T is

r(T) = exp{(Ea/k)[1/T − 1/(T + ΔT)]} = exp{Ea ΔT/[kT(T + ΔT)]}.   (8)

Setting r = 2 and taking logarithms gives the condition

Ea = kT(T + ΔT) ln 2/ΔT.   (9)

The right side increases with T. A constant Ea can therefore satisfy the condition at no more than one positive starting temperature. For a step that begins at the use temperature, the required energy is

Ea = (8.61733 × 10⁻⁵ eV/K)(358.15 K)(368.15 K) ln 2/(10 K) = 0.788 eV.

For a step that begins at the stress temperature, it is 1.37 eV. Both values are larger than the assumed 0.7 eV.

To find where the rule does hold for 0.7 eV, write equation (9) as a quadratic equation in T and take its positive root:

Td = −ΔT/2 + √[ΔT²/4 + Ea ΔT/(k ln 2)] = 337.4 K.   (10)

This is 64.2 °C, below the use temperature. Since r(T) decreases as T rises, every step of 10 K between use and stress raises the rate by less than a factor of 2. The first such step, starting at 85 °C, gives r = 1.85. The last, ending at 200 °C, gives r = 1.45.

Applied to the whole range, the rule counts (Ts − Tu)/ΔT = 11.5 doublings and yields

AF(rule) = 2^((Ts − Tu)/ΔT) = 2900.

This is 11.7 times the Arrhenius value. It would project a median of 132 years from the same stress data. For the two calculations to agree over this range as a whole, equation (3) would need Ea X = (Ts − Tu) ln 2/ΔT. With equation (4) this becomes

Ea = k Tu Ts ln 2/ΔT = 1.01 eV,   (11)

which differs from the assumed activation energy by more than δEa.

(e) Error when the activation energy comes from two ovens

Part (c) held ts fixed. If Ea was obtained from the lifetimes in two ovens, the reading at 200 °C enters twice: as the starting point of the projection and as part of the slope.

Let ln ts and ln t2 be estimated by the means of ln t over the lines in each oven. For a normal distribution of ln t this mean estimates the logarithm of the median. The two ovens hold different, independently chosen lines. With equal numbers of lines and equal scatter, both means have the same standard error s.

Equation (2) gives

Ea = (ln ts − ln t2)/(ys − y2).   (12)

The two errors are independent, so their variances add in the difference:

δEa = √2 s/(ys − y2).   (13)

The temperature of the second oven is T2 = 523.15 K, and

ys − y2 = (1/k)(1/Ts − 1/T2) = 2.344 eV⁻¹.

The assumed δEa therefore corresponds to

s = δEa (ys − y2)/√2 = (0.05 eV)(2.344 eV⁻¹)/√2 = 0.0829.

The projection is ln tu = ln ts + Ea(yu − ys). Define the extrapolation ratio

L = (yu − ys)/(ys − y2) = 7.875/2.344 = 3.36.

Substitution of equation (12) then gives

ln tu = (1 + L) ln ts − L ln t2.   (14)

The readings on the right are independent. The standard error σ of ln tu is therefore

σ = s √[(1 + L)² + L²] = s √(1 + 2L + 2L²).   (15)

Numerically,

σ = 0.0829 × √[(1 + 3.36)² + 3.36²] = 0.456.

One standard error thus corresponds to a factor exp(σ) = 1.58 in the projected lifetime, compared with 1.48 in part (c).

The three terms under the last root of equation (15) have separate origins. The 1 comes from the reading ts as the starting point, and 2L² comes from the error of Ea. The term 2L is twice the covariance of ln ts and Ea(yu − ys), in units of s²: a reading of ts that is too long raises both the starting point and the fitted activation energy. Treating the two errors as independent would omit this term and give s√(1 + 2L²) = 0.402, which is too small.

(f) Lower confidence bound and number of lines

The estimate of ln tu is a linear combination of independent normal variables, so it is normal with standard error σ. Let z be the number for which a standard normal variable lies below z with probability 0.9. This gives z = 1.28. The one-sided lower bound is

t(low) = tu exp(−zσ).   (16)

Inserting the values,

t(low) = (11.3 years) exp(−1.28 × 0.456) = 6.30 years.

The point estimate meets the target, but the lower bound does not.

For the bound to reach t* with the same estimates of ts and Ea, equation (16) requires

σ* = ln(tu/t*)/z = 0.0959.

The standard error s of a mean over n independent lines varies as 1/√n. At fixed oven temperatures L is fixed, so σ also varies as 1/√n. The number of lines in each oven must therefore grow by the factor

n*/n = (σ/σ*)² = (0.456/0.0959)² = 22.6.

Longer lifetimes offer another way to meet the requirement. If both oven medians were longer by one common factor, equation (12) would return the same Ea, and with unchanged s the bound would scale with ts. The median required at 200 °C would be

ts* = t* exp(zσ)/AF = 635 h

instead of 400 h.

RESULT

For the assumed activation energy of 0.7 eV, the model gives AF = 248 between 200 °C and 85 °C and a projected median of 11.3 years. The assumed error of 0.05 eV alone changes this projection by a factor of 1.48. When the same error arises from the two-oven fit, the shared reading raises the factor to 1.58. The lower bound at confidence level 0.9 is 6.30 years, so these data do not demonstrate the target of 10 years at that level.